# Why Weak Probes Find No Resistance in a Ballistic Wire: a program that tests the result

```python
# RESULT UNDER TEST: weak, direction-neutral voltage probes read zero resistance
# along a reflectionless one-mode wire whose two-terminal resistance is h/(2e^2).
# Symbols: beta = probe width/(2 hbar velocity), absorption = 2 beta/(1+beta)^2,
# phase = wave number times probe spacing, hop = lattice hopping energy.
# R4 = resistance between probes, R2 = resistance between reservoirs;
# both are in units of h/(2e^2) until printed. Energies in eV, lengths in nm.
# Each wide-band probe is represented by its exact absorptive self-energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

R_UNIT = const.h / (2 * const.e**2)
KB = const.k / const.e
HBAR2_OVER_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18


def point_probe(n_sites, site, width):
    vector = np.zeros((n_sites, 1), complex)
    vector[site, 0] = np.sqrt(width)
    return vector


def transmissions(energy, hop, n_sites, probes, impurity=None):
    """Transmission [to, from]; contacts 0 and 1 are the wire's reservoirs."""
    ka = np.arccos(1 - energy / (2 * hop))
    inverse_g = (np.diag(np.full(n_sites, energy - 2 * hop, complex))
                 + hop * np.eye(n_sites, k=1) + hop * np.eye(n_sites, k=-1))
    inverse_g[0, 0] += hop * np.exp(1j * ka)
    inverse_g[-1, -1] += hop * np.exp(1j * ka)
    if impurity is not None:
        inverse_g[impurity[0], impurity[0]] -= impurity[1]
    for w in probes:
        inverse_g += 0.5j * w @ w.conj().T
    lead_width = 2 * hop * np.sin(ka)
    contacts = [point_probe(n_sites, 0, lead_width),
                point_probe(n_sites, n_sites - 1, lead_width)] + list(probes)
    columns = np.linalg.solve(inverse_g, np.hstack(contacts))
    ends = np.cumsum([0] + [w.shape[1] for w in contacts])
    result = np.zeros((len(contacts), len(contacts)))
    for i, w in enumerate(contacts):
        amplitudes = w.conj().T @ columns
        for j in range(len(contacts)):
            result[i, j] = np.sum(abs(amplitudes[:, ends[j]:ends[j + 1]])**2)
    np.fill_diagonal(result, 0)
    return result


def measure(trans):
    """Probe potentials (source 1, drain 0), then R4 and R2."""
    balance = np.diag(trans.sum(axis=1)) - trans
    potentials = np.linalg.solve(balance[2:, 2:], trans[2:, 0])
    current = balance[0] @ np.concatenate(([1.0, 0.0], potentials))
    return potentials, (potentials[0] - potentials[1]) / current, 1 / current


def closed_resistances(beta, phase):
    q = 4 * beta * (1 + beta) * np.sin(phase)**2
    d2 = (1 + 2 * beta)**2 + beta * (1 + beta) * q
    common = d2 / ((1 + 2 * beta)**2 * (2 + q))
    return q * common, (2 + 4 * beta + q) * common


def beta_from_absorption(absorption):
    return absorption / (1 - absorption + np.sqrt(1 - 2 * absorption))


# Exact finite-coupling formulas against the four-terminal lattice solution.
for energy, spacing, beta in [(0.4, 5, 0.002), (0.9, 8, 0.07), (2.3, 11, 0.6)]:
    ka = np.arccos(1 - energy / 2)
    width = 4 * np.sin(ka) * beta
    pair = [point_probe(24, 4, width), point_probe(24, 4 + spacing, width)]
    potentials, r4, r2 = measure(transmissions(energy, 1.0, 24, pair))
    assert np.allclose([r4, r2], closed_resistances(beta, ka * spacing),
                       rtol=1e-8, atol=1e-11)
    single = transmissions(energy, 1.0, 24, pair[:1])
    assert np.isclose(single[2, 0], 2 * beta / (1 + beta)**2, rtol=1e-9)
    assert np.isclose(single[2, 0], single[2, 1], rtol=1e-9)

# Weak limit: both probes read the mean, and corrections are first order.
energy, spacing = 0.7, 7
ka = np.arccos(1 - energy / 2)
weak_absorption = 1e-5
width = 4 * np.sin(ka) * beta_from_absorption(weak_absorption)
pair = [point_probe(24, 4, width), point_probe(24, 4 + spacing, width)]
weak_potentials, weak_r4, weak_r2 = measure(transmissions(energy, 1.0, 24, pair))
assert np.allclose(weak_potentials, 0.5, atol=2e-5)
assert abs(weak_r4 / (weak_absorption * np.sin(ka * spacing)**2) - 1) < 1e-3
assert abs((weak_r2 - 1) / weak_absorption - 1) < 1e-3

# Real extended coupling is direction-neutral; a magnetic phase can break this.
tiny = 1e-8


def extended_probe(start, weights):
    vector = np.zeros((24, 1), complex)
    vector[start:start + len(weights), 0] = np.sqrt(tiny) * np.array(weights)
    return vector


neutral = transmissions(energy, 1.0, 24, [extended_probe(5, [1.0, -0.3, 0.8])])
assert np.isclose(neutral[2, 0], neutral[2, 1], rtol=1e-6)
chi = 0.6
directional = transmissions(energy, 1.0, 24,
                            [extended_probe(5, [1.0, np.exp(1j * chi)])])
share = directional[2, 0] / (directional[2, 0] + directional[2, 1])
expected_share = (1 + np.cos(ka - chi)) / (2 + 2 * np.cos(ka) * np.cos(chi))
assert np.isclose(share, expected_share, rtol=1e-6)
right_only = [1.0, 1j]  # at quarter-wave site spacing this selects right movers
mixed = [extended_probe(5, right_only), point_probe(24, 14, tiny)]
mixed_potentials, mixed_r4, _ = measure(transmissions(2.0, 1.0, 24, mixed))
same = [extended_probe(5, right_only), extended_probe(14, right_only)]
same_potentials, same_r4, _ = measure(transmissions(2.0, 1.0, 24, same))
assert np.allclose(mixed_potentials, [1.0, 0.5], atol=1e-6)
assert abs(mixed_r4 - 0.5) < 1e-6 and abs(same_r4) < 1e-6
assert np.allclose(same_potentials, 1.0, atol=1e-6)

# Control: a scatterer between probes averaged over half a wavelength.
ka = np.pi / 8
scatter_energy = 2 * (1 - np.cos(ka))
patches = []
for start in (3, 20):
    patch = np.zeros((32, 8), complex)
    patch[np.arange(start, start + 8), np.arange(8)] = np.sqrt(tiny)
    patches.append(patch)
barrier = (15, 0.5)
bare = transmissions(scatter_energy, 1.0, 32, [], barrier)
through = bare[1, 0]
_, barrier_r4, barrier_r2 = measure(
    transmissions(scatter_energy, 1.0, 32, patches, barrier))
assert abs(through - 1 / (1 + (barrier[1] / (2 * np.sin(ka)))**2)) < 1e-10
assert abs(barrier_r4 - (1 - through) / through) < 1e-5
assert abs(barrier_r2 - 1 / through) < 1e-5

# Rough typical inputs for a clean GaAs quantum wire.
mass, fermi, subband_gap = 0.067, 0.008, 0.020
temperature, distance, bias = 4.0, 1000.0, 0.0001
absorption, backscatter_length, permittivity = 0.01, 10000.0, 13.0
kt = KB * temperature
band_factor = HBAR2_OVER_2M / mass
wave_number = np.sqrt(fermi / band_factor)
hbar_velocity = 2 * band_factor * wave_number
velocity = hbar_velocity * const.e * 1e-9 / const.hbar

# Two-terminal current summed over wave number, including a hot wire.
for thermal in (kt, 0.006):
    step = 1e-5

    def current_density(k):
        e = band_factor * k**2
        difference = (expit((fermi + step / 2 - e) / thermal)
                      - expit((fermi - step / 2 - e) / thermal))
        return 2 * band_factor * k * difference / step

    k_max = np.sqrt((fermi + 45 * thermal) / band_factor)
    conductance = quad(current_density, 0, k_max, points=[wave_number],
                       epsabs=1e-10, epsrel=1e-9, limit=200)[0]
    assert abs(conductance - expit(fermi / thermal)) < 1e-6

# Heat delivered to each reservoir, evaluated from the carrier distributions.
mu1, mu2 = fermi + bias / 2, fermi - bias / 2
energies = np.linspace(fermi - 45 * kt, fermi + 45 * kt, 20001)
window = expit((mu1 - energies) / kt) - expit((mu2 - energies) / kt)
heat_drain = np.trapezoid((energies - mu2) * window, energies) \
    if hasattr(np, "trapezoid") else np.trapz((energies - mu2) * window, energies)
heat_source = np.trapezoid((mu1 - energies) * window, energies) \
    if hasattr(np, "trapezoid") else np.trapz((mu1 - energies) * window, energies)
assert np.allclose([heat_drain, heat_source], bias**2 / 2, rtol=1e-6)
current = bias / R_UNIT
power_source, power_drain = heat_source / R_UNIT, heat_drain / R_UNIT

# Finite-bias reading when weak coupling follows the wire's density of states.
u = np.linspace(0, np.sqrt(fermi + 45 * kt), 8001)


def weighted_occupation(mu):
    values = 2 * expit((mu - u**2) / kt)
    return (u[1] - u[0]) * (values.sum() - 0.5 * (values[0] + values[-1]))


target = (weighted_occupation(mu1) + weighted_occupation(mu2)) / 2
probe_mu = brentq(lambda mu: weighted_occupation(mu) - target, mu2, mu1,
                  xtol=1e-15, rtol=1e-14)
bias_shift = probe_mu - fermi
assert abs(bias_shift / (-bias**2 / (16 * fermi)) - 1) < 0.05

# Thermal phase averaging of the complete four-terminal transmission matrix.
lattice_step, n_sites = 4.0, 256
hop = band_factor / lattice_step**2
lattice_ka = np.arccos(1 - fermi / (2 * hop))
beta = beta_from_absorption(absorption)
width = 4 * hop * np.sin(lattice_ka) * beta
separation_sites = round(distance / lattice_step)
pair = [point_probe(n_sites, 2, width),
        point_probe(n_sites, 2 + separation_sites, width)]


def thermal_measurement(temp):
    thermal = KB * temp
    offsets = np.linspace(-14, 14, 401)
    weights = expit(offsets) * expit(-offsets)
    weights /= weights.sum()
    average = sum(weight * transmissions(fermi + x * thermal, hop, n_sites, pair)
                  for x, weight in zip(offsets, weights))
    return measure(average)


for temp in (0.3, temperature):
    thermal_potentials, thermal_r4, thermal_r2 = thermal_measurement(temp)
    x = 2 * np.pi * KB * temp * distance / (2 * hop * lattice_step
                                            * np.sin(lattice_ka))
    phase = lattice_ka * separation_sites
    predicted = 1 - x / np.sinh(x) * np.cos(2 * phase)
    # The difference contains second-order coupling and band-curvature terms.
    assert abs(2 * thermal_r4 / absorption - predicted) < 0.03

# Distributed incoherent backscattering, by cascading many weak reflectors.
slices = 4000
slice_reflection = distance / backscatter_length / slices
total_t = 1.0
for _ in range(slices):
    slice_t = 1 - slice_reflection
    total_t = total_t * slice_t / (1 - (1 - total_t) * slice_reflection)
disorder_r4 = (1 - total_t) / total_t
assert abs(disorder_r4 - distance / backscatter_length) < 1e-4

atomic_velocity = const.physical_constants["atomic unit of velocity"][0]
coulomb_ratio = atomic_velocity / (permittivity * velocity)
atomic_resistance = R_UNIT * const.e**2 / const.hbar
assert abs(atomic_resistance - np.pi) < 1e-9

print(f"Two-terminal resistance, ideal: {R_UNIT:.3f} ohm")
print(f"Same resistance: {atomic_resistance:.6f} atomic units")
print(f"Contact share, source to weak probe: "
      f"{(1 - weak_potentials[0]) * weak_r2 * R_UNIT:.1f} ohm")
print(f"Contact share, weak probe to drain: "
      f"{weak_potentials[1] * weak_r2 * R_UNIT:.1f} ohm")
print(f"Weak-limit test absorption: {weak_absorption:.1e} (no unit)")
print(f"Weak-limit test R4: {weak_r4 * R_UNIT:.4f} ohm")
print("Rough GaAs wire inputs:")
print(f"Effective mass: {mass:.3f} electron masses")
print(f"Fermi energy above first subband: {fermi:.3f} eV")
print(f"Subband spacing: {subband_gap:.3f} eV")
print(f"Temperature: {temperature:.1f} K; thermal energy: {kt:.6f} eV")
print(f"Probe spacing: {distance:.0f} nm; bias: {bias:.4f} V")
print(f"Probe absorption: {absorption:.3f}; beta: {beta:.6f} (no unit)")
print(f"Fermi wave number: {wave_number:.5f} 1/nm")
print(f"Fermi velocity: {velocity:.3e} m/s")
print(f"Ideal current: {current * 1e9:.4f} nA")
print(f"Source and drain potentials: {mu1:.6f}, {mu2:.6f} eV")
print(f"Ideal linear-response probe potential: {(mu1 + mu2) / 2:.6f} eV")
print(f"Heat in source: {power_source * 1e12:.5f} pW")
print(f"Heat in drain: {power_drain * 1e12:.5f} pW")
print("Point probes at quarter-wave phase:")
for value in (0.1, 0.01, 0.001):
    r4, r2 = closed_resistances(beta_from_absorption(value), np.pi / 2)
    print(f"Absorption {value:.3f}: R4 {r4 * R_UNIT:.2f} ohm, "
          f"R2 {r2 * R_UNIT:.2f} ohm")
print(f"Thermally averaged R4 at {temperature:.0f} K: "
      f"{thermal_r4 * R_UNIT:.2f} ohm")
print(f"Thermally averaged R2 at {temperature:.0f} K: "
      f"{thermal_r2 * R_UNIT:.2f} ohm")
print(f"Right-mover-only probe and neutral probe: R4 {mixed_r4 * R_UNIT:.1f} ohm")
print(f"Two right-mover-only probes: |R4| {abs(same_r4) * R_UNIT:.4f} ohm")
print(f"Control scatterer transmission: {through:.5f} (no unit)")
print(f"Control scatterer R4: {barrier_r4 * R_UNIT:.1f} ohm")
print(f"Control scatterer R2: {barrier_r2 * R_UNIT:.1f} ohm")
print("Effects outside the ideal model:")
print(f"Rough backscattering length: {backscatter_length:.0f} nm")
print(f"Residual-backscattering R4: {disorder_r4 * R_UNIT:.1f} ohm")
print(f"Missing occupation at first band bottom: {expit(-fermi / kt):.2e} (no unit)")
print(f"Occupation at second band bottom: "
      f"{expit((fermi - subband_gap) / kt):.2e} (no unit)")
print(f"Finite-bias shift common to both probes: {bias_shift:.2e} eV")
print(f"Rough relative permittivity: {permittivity:.1f} (no unit)")
print(f"Coulomb-to-kinetic ratio: {coulomb_ratio:.3f} (no unit)")
print("success")
```

Running it gives:

```
Two-terminal resistance, ideal: 12906.404 ohm
Same resistance: 3.141593 atomic units
Contact share, source to weak probe: 6453.3 ohm
Contact share, weak probe to drain: 6453.3 ohm
Weak-limit test absorption: 1.0e-05 (no unit)
Weak-limit test R4: 0.0073 ohm
Rough GaAs wire inputs:
Effective mass: 0.067 electron masses
Fermi energy above first subband: 0.008 eV
Subband spacing: 0.020 eV
Temperature: 4.0 K; thermal energy: 0.000345 eV
Probe spacing: 1000 nm; bias: 0.0001 V
Probe absorption: 0.010; beta: 0.005051 (no unit)
Fermi wave number: 0.11861 1/nm
Fermi velocity: 2.049e+05 m/s
Ideal current: 7.7481 nA
Source and drain potentials: 0.008050, 0.007950 eV
Ideal linear-response probe potential: 0.008000 eV
Heat in source: 0.38740 pW
Heat in drain: 0.38740 pW
Point probes at quarter-wave phase:
Absorption 0.100: R4 1374.01 ohm, R2 14352.54 ohm
Absorption 0.010: R4 129.73 ohm, R2 13036.78 ohm
Absorption 0.001: R4 12.91 ohm, R2 12919.32 ohm
Thermally averaged R4 at 4 K: 65.42 ohm
Thermally averaged R2 at 4 K: 13037.07 ohm
Right-mover-only probe and neutral probe: R4 6453.2 ohm
Two right-mover-only probes: |R4| 0.0000 ohm
Control scatterer transmission: 0.70088 (no unit)
Control scatterer R4: 5508.2 ohm
Control scatterer R2: 18414.6 ohm
Effects outside the ideal model:
Rough backscattering length: 10000 nm
Residual-backscattering R4: 1290.7 ohm
Missing occupation at first band bottom: 8.33e-11 (no unit)
Occupation at second band bottom: 7.60e-16 (no unit)
Finite-bias shift common to both probes: -7.89e-08 eV
Rough relative permittivity: 13.0 (no unit)
Coulomb-to-kinetic ratio: 0.821 (no unit)
success
```
